# Superconductivity without a Spectral Gap: Magnetic Impurities in Abrikosov-Gorkov Theory

**Q:** A supercurrent survives because the electrons have no low-energy states to scatter into. If impurities fill the gap, must the superconductivity not end there?

**A:** That argument identifies two quantities that need not vanish together: the lowest excitation energy and the order parameter $\Delta$. In a pure s-wave superconductor they coincide. Magnetic impurities separate them.

Take weak coupling, isotropic pairing and a constant density of states $N_0$ per atom and per spin. A fraction $x$ of the atoms carries classical, randomly oriented spins with coupling $J\mathbf S\cdot\boldsymbol\sigma$. We average over impurities and keep second order in their scattering, the Born approximation. Frequencies $\omega$ are measured as energies.

Use the basis $(c_\uparrow,c_\downarrow,c_\downarrow^\dagger,-c_\uparrow^\dagger)$, whose lower half is the time reverse of the upper. The hole block is minus the time-reversed electron block. A potential $U$ is unchanged by time reversal, so it enters as $U\tau_3$. A spin coupling changes sign, so it enters as $J\mathbf S\cdot\boldsymbol\sigma\,\tau_0$. With renormalized quantities marked by tildes,
$$G=(i\tilde\omega-\xi\tau_3-\tilde\Delta\tau_1)^{-1}=-\frac{i\tilde\omega+\xi\tau_3+\tilde\Delta\tau_1}{\tilde\omega^2+\xi^2+\tilde\Delta^2}.$$

The $\xi$ term integrates to zero, and $\int d\xi/(\xi^2+s^2)=\pi/s$. For potential scatterers of fraction $x_0$, set $\Gamma_0=\pi N_0x_0U^2$. For the spins, set $\Gamma_m=\pi N_0x(JS)^2$. Since $\tau_3\tau_1\tau_3=-\tau_1$, the self-energy is
$$\Sigma=-\frac{\Gamma_0(i\tilde\omega-\tilde\Delta\tau_1)+\Gamma_m(i\tilde\omega+\tilde\Delta\tau_1)}{\sqrt{\tilde\omega^2+\tilde\Delta^2}}.$$

Put $u=\tilde\omega/\tilde\Delta$. Comparing $G^{-1}$ with $i\omega-\xi\tau_3-\Delta\tau_1-\Sigma$ gives
$$\tilde\omega=\omega+\frac{(\Gamma_0+\Gamma_m)u}{\sqrt{1+u^2}},\qquad \tilde\Delta=\Delta+\frac{\Gamma_0-\Gamma_m}{\sqrt{1+u^2}}.$$
Substituting $\tilde\omega=u\tilde\Delta$ cancels $\Gamma_0$:
$$\omega=\Delta u-\frac{\alpha u}{\sqrt{1+u^2}},\qquad \alpha=2\Gamma_m=2\pi N_0x(JS)^2=\frac{\hbar}{\tau_s}.\tag{1}$$
Ordinary scattering treats time-reversed partners alike. Magnetic scattering does not, and $\alpha$ measures the resulting pair breaking.

**Q:** How much pair breaking can the superconductor stand?

**A:** We need the gap equation. For pairing strength $g$, the $\tau_1$ part of $G$, integrated over $\xi$ and summed over both signs of $\omega_n=(2n+1)\pi k_BT$, gives
$$\frac1{gN_0}=2\pi k_BT\sum_{n\ge0}^{\omega_c}\frac1{\Delta\sqrt{1+u_n^2}}.$$

The pure system at $T_{c0}$ has $1/\omega_n$ in place of the summand. At temperature $T$ that sum equals $\ln(\omega_c/2\pi k_BT)-\psi(1/2)$ for a large cutoff. Its value at $T_{c0}$ therefore equals its value at $T$ plus $\ln(T/T_{c0})$, which is negative for $T<T_{c0}$. Eliminating $g$,
$$\ln\frac{T_{c0}}T=2\pi k_BT\sum_{n\ge0}\left[\frac1{\omega_n}-\frac1{\Delta\sqrt{1+u_n^2}}\right].\tag{2}$$

As $\Delta\to0$, $u$ diverges and (1) gives $\Delta u\to\omega+\alpha$. Dividing numerator and denominator by $2\pi k_BT_c$,
$$\ln\frac{T_{c0}}{T_c}=\sum_{n\ge0}\left[\frac1{n+\frac12}-\frac1{n+\frac12+\rho}\right]=\psi\!\left(\tfrac12+\rho\right)-\psi\!\left(\tfrac12\right),\quad \rho=\frac{\alpha}{2\pi k_BT_c}.$$

For $T_c\to0$, use $\psi(\frac12+\rho)\to\ln\rho$ and $\psi(\frac12)=-\gamma-2\ln2$, where $\gamma$ is Euler's constant. Then $T_c$ cancels:
$$\alpha_c=2\pi k_BT_{c0}\,\frac{e^{-\gamma}}4=\frac{\pi e^{-\gamma}}2k_BT_{c0}.$$

The pure order parameter $\Delta_{00}$ at $T=0$ obeys $\ln(2\omega_c/\Delta_{00})=\ln(\omega_c/2\pi k_BT_{c0})-\psi(\frac12)$. Hence $\Delta_{00}=\pi e^{-\gamma}k_BT_{c0}$ and $\alpha_c=\Delta_{00}/2$.

**Q:** Could that equation have several solutions for $T_c$, or could $\Delta$ jump to zero?

**A:** Neither happens in this model. Let $r=\alpha/2\pi k_BT$ and $F(T)=\ln(T/T_{c0})+\psi(\frac12+r)-\psi(\frac12)$. Then $T\,dF/dT=1-r\psi'(\frac12+r)$. By convexity, each term of $\psi'(\frac12+r)=\sum(n+\frac12+r)^{-2}$ is less than the integral of $(y+r)^{-2}$ from $n$ to $n+1$. The whole sum is therefore less than $1/r$, and $F$ increases with $T$. It tends to $\ln(\alpha/\alpha_c)$ at $T=0$ and is positive at $T_{c0}$, so there is one $T_c$ for $0<\alpha<\alpha_c$ and none above.

For $\Delta$, rearrange (1) as
$$\Delta\sqrt{1+u^2}=\alpha+\omega\sqrt{1+u^{-2}}.$$
Equation (1) also reads $\Delta=\omega/u+\alpha/\sqrt{1+u^2}$, and both terms decrease with $u$. At fixed $\omega>0$, $u$ therefore falls as $\Delta$ rises, so $\alpha+\omega\sqrt{1+u^{-2}}$ rises. The right side of (2) therefore grows steadily with $\Delta$. There is one nonzero solution below $T_c$, and it goes continuously to zero at $T_c$.

**Q:** Where does the excitation gap close?

**A:** Continue to real energy with $\omega\to-iE$, $u=-iv$, and write $a=\alpha/\Delta$. Equation (1) becomes
$$E=\Delta v\left[1-\frac{a}{\sqrt{1-v^2}}\right].$$

The unit-matrix part of $G$ gives the density of states $N(E)/N_0=\mathrm{Re}[u/\sqrt{1+u^2}]$. It is zero while $v$ is real and $|v|<1$. The largest $E$ reached this way follows from
$$\frac{dE}{dv}=\Delta\left[1-a(1-v^2)^{-3/2}\right]=0,\qquad 1-v^2=a^{2/3},$$
$$E_G=\Delta(1-a^{2/3})^{1/2}(1-a^{2/3})=\Delta(1-a^{2/3})^{3/2}.$$
Just above this maximum $v$ becomes complex, and states appear.

The gap closes at $\alpha=\Delta$. For $\alpha>\Delta$, positive $\omega$ requires $\sqrt{1+u^2}>a$, so as $\omega\to0$ we have $u\to u_0=\sqrt{a^2-1}$ and
$$\frac{N(0)}{N_0}=\frac{u_0}{\sqrt{1+u_0^2}}=\sqrt{1-\frac{\Delta^2}{\alpha^2}}.$$

**Q:** But $\Delta$ itself depends on $\alpha$. Does $\alpha=\Delta$ come before $\alpha_c$?

**A:** At $T=0$ the sum becomes an integral. Subtracting the pure equation leaves
$$\int_0^\infty d\omega\left[\frac1{\Delta\sqrt{1+u^2}}-\frac1{\sqrt{\omega^2+\Delta_{00}^2}}\right]=0.$$

Change variable with $d\omega=[\Delta-\alpha(1+u^2)^{-3/2}]du$. The lower limit is $u_0$, taken as zero for $a\le1$. With a large cutoff $\Omega$, the upper limit is $(\Omega+\alpha)/\Delta$, and the logarithms $\ln(2\Omega/\Delta)$ and $\ln(2\Omega/\Delta_{00})$ combine:
$$\ln\frac{\Delta_{00}}\Delta=\operatorname{arsinh}u_0+a\int_{u_0}^\infty\frac{du}{(1+u^2)^2}.$$

An antiderivative of the last integrand is $\frac12[\arctan u+u/(1+u^2)]$. Thus
$$\ln\frac{\Delta_{00}}{\Delta}=\frac{\pi a}4\quad(a\le1),$$
$$\ln\frac{\Delta_{00}}{\Delta}=\operatorname{arcosh}a+\frac12\left[a\arcsin\frac1a-\sqrt{1-\frac1{a^2}}\right]\quad(a>1).$$

At $a=1$, $\alpha=\Delta=\Delta_{00}e^{-\pi/4}$. Dividing by $\alpha_c=\Delta_{00}/2$,
$$\frac{\alpha}{\alpha_c}=2e^{-\pi/4}=0.912.$$
Because $\alpha\propto x$, this is also the fraction of the critical concentration. Between 0.912 and 1 there is an order parameter without a gap.

Near the upper end $a$ is large. The arcosh gives $\ln2a-1/(4a^2)$ and the remaining term gives $1/(3a^2)$. Their sum is $\ln(2\alpha/\Delta)+\Delta^2/(12\alpha^2)$, so to leading order $\Delta^2=12\alpha^2\ln(\alpha_c/\alpha)$.

**Q:** A nonzero $\Delta$ is a number in a theory. Does this gapless state carry a supercurrent?

**A:** Calculate its equilibrium current under a small superflow. Let $\mathbf p_s$ be the gauge-invariant flow momentum per electron. It shifts the energy by $\mathbf v\cdot\mathbf p_s$, or $\tilde\omega\to\tilde\omega+i\mathbf v\cdot\mathbf p_s$. For isotropic scatterers the linear change in the self-energy averages to zero over directions.

The normal state has no static superflow response, so we subtract it and integrate over $\xi$ first. The current then depends on $\tilde\omega/\sqrt{\tilde\omega^2+\tilde\Delta^2}$, whose derivative is $\tilde\Delta^2/(\tilde\omega^2+\tilde\Delta^2)^{3/2}$. The velocity average supplies $v_F^2/3$, and the electron density is $n_e=2mN_0v_F^2/3$, with $N_0$ here taken per volume. Therefore
$$\frac{n_s}{n_e}=2\pi k_BT\sum_{n\ge0}\frac1{\tilde\Delta_n(1+u_n^2)^{3/2}}.$$

In the dirty limit, $\Gamma_0\gg\Delta,\alpha$ and $\tilde\Delta_n\simeq\Gamma_0/\sqrt{1+u_n^2}$. This gives
$$\frac{n_s}{n_e}=\frac{2\pi k_BT}{\Gamma_0}\sum_{n\ge0}\frac1{1+u_n^2}.$$
Every term is positive when $\Delta\ne0$, whether or not there is a gap.

At $T=0$ the pure integral is $\int_0^\infty d\omega\,\Delta_{00}^2/(\omega^2+\Delta_{00}^2)=\pi\Delta_{00}/2$. For $a\le1$, changing variable as before gives
$$\int_0^\infty\frac{d\omega}{1+u^2}=\Delta\frac\pi2-\alpha\int_0^\infty\frac{du}{(1+u^2)^{5/2}}=\frac{\pi\Delta}2-\frac{2\alpha}3.$$
The last integral is $\int_0^{\pi/2}\cos^3\theta\,d\theta=2/3$, with $u=\tan\theta$. The stiffness relative to the pure dirty superconductor is
$$R=\frac{\Delta}{\Delta_{00}}\left(1-\frac{4a}{3\pi}\right).$$
When the gap closes, $R=0.4559\times0.5756=0.262$.

For $a>1$, the integration starts at $\sin\theta_0=s_0=\sqrt{1-1/a^2}$, so
$$R=\frac2{\pi\Delta_{00}}\left[\Delta\arcsin\frac1a-\alpha\left(\frac23-s_0+\frac{s_0^3}3\right)\right].$$
Pair breaking lowers $R$ already while the gap is open. Because $R$ is the integral of the positive quantity $1/(1+u^2)$, it stays positive in the gapless range and vanishes only with $\Delta$.

**Q:** Is the gapless state lower in energy than the normal metal?

**A:** Yes. The mean-field energy is $\Delta^2/g$ plus a part that depends on $\Delta$ but not directly on $g$. It is stationary in $\Delta$, so $dE_s/d(1/g)=\Delta^2$. Also $d(1/g)=-N_0\,d\ln\Delta_{00}$. Raise the coupling at fixed $\alpha$ from the point where $\Delta$ first appears:
$$E_s-E_n=-N_0\int\Delta^2\,d\ln\Delta_{00}<0.$$
The normal energy does not change along this path.

**Q:** What would the numbers look like?

**A:** Choose a model with $T_{c0}=5$ K, $N_0=0.5$ per eV per atom per spin and $JS=0.1$ eV. Assume also enough ordinary scatterers for the dirty limit, $\Gamma_0\gg\Delta,\alpha$; this leaves $T_c$, $\Delta$ and the gap unchanged, but the stiffness and penetration-depth values below depend on it. They are the limiting values for very large $\Gamma_0$, which are approached slowly: at $\Gamma_0=20$ meV the values $R=0.166$ and 2.46 given below become 0.171 and 2.42. Scatterers as weak as the spins cannot supply such a $\Gamma_0$: with $(\pi N_0U)^2=0.025$ it would take $x_0=1.26$, more than one per atom. Stronger ones can, for example $\pi N_0U=1$ at about 6 percent. For these, $\Gamma_0$ kept to all orders in $U$ is $\pi N_0x_0U^2/[1+(\pi N_0U)^2]$, and it still cancels from (1). One percent of impurities gives
$$\alpha=2\pi(0.5)(0.01)(0.1)^2\ \text{eV}=0.314\ \text{meV}.$$
Since $\alpha_c=0.380$ meV, the critical concentration is $0.380/0.314=1.21$ percent. The $T=0$ gap closes at $0.912\times1.21=1.10$ percent.

At 1.15 percent, $\alpha=0.361$ meV and $\Delta=0.274$ meV, so there is no gap:
$$\frac{N(0)}{N_0}=\sqrt{1-(0.274/0.361)^2}=0.65.$$
Yet $T_c=0.80$ K and $R=0.166$. The penetration depth varies as $R^{-1/2}$, so it is 2.46 times the pure dirty value. The condensation energy is 0.7 percent of the pure value: small, but positive.

**Q:** So below 0.912 of the critical concentration, the superconductor has a gap?

**A:** At $T=0$, yes, within this theory. At finite temperature the spectrum obeys the same equation with $\Delta(T)$, so the gap closes when $\Delta(T)=\alpha$. Because $\Delta(T)$ goes continuously to zero at $T_c$, a gapless interval lies below $T_c$ for every nonzero $\alpha<\alpha_c$.

At 0.60 percent, the $T=0$ gap is 0.231 meV. It closes at 3.03 K, while $T_c=3.16$ K. Midway between them, $\Delta=0.134$ meV is below $\alpha=0.188$ meV. The stiffness is still 3.1 percent of the pure $T=0$ value.

**Q:** How far should I trust the 0.912?

**A:** It belongs to the averaged Born theory. It is the limit $\beta^2=(\pi N_0JS)^2\to0$. Here $\beta^2=0.025$, which is small but not negligible. Kept to all orders, a single classical spin binds a state inside the gap at $\Delta(1-\beta^2)/(1+\beta^2)$, which is $0.95\Delta$ here and, as the coupling grows, moves to zero energy at $\beta=1$ and then back toward the gap edge, and the pair breaking that sets $T_c$ is divided by $(1+\beta^2)^2$. For our example the critical concentration then becomes 1.27 percent, the gap closes at 0.874 of it, and $T_c$ at 1.15 percent is 1.15 K. The gapless range remains. Kondo screening can make pair breaking depend on temperature. The spins also couple to one another through the conduction electrons (RKKY). A free-electron estimate for spins on random fcc sites at 1.15 percent gives a median coupling to the nearest spin of 0.2 to 0.6 K for three to one electrons per atom, comparable to $T_c=0.80$ K; at 0.60 percent it is 0.1 to 0.2 K, well below $T_c$. So near the critical concentration of a real alloy the spins may freeze or order, and independent random orientations are an assumption. Rare impurity arrangements can also put a few states below the averaged edge. These effects can change where the gap closes. The numerical check checks the Born-theory formulas against direct numerical solutions, including the dirty-limit superflow response on both sides of gap closing. The all-orders results, the RKKY estimate, the remarks on Kondo screening and rare arrangements, and the values at $\Gamma_0=20$ meV are quoted without derivation and are not part of it.

## Computed results

```
Tc0 = 5.00 K
N0 = 0.50 per eV per atom per spin
JS = 0.10 eV
Born parameter (pi N0 JS)^2 = 0.0247
k Tc0 = 0.4309 meV
Delta00 = 0.7600 meV
Delta00/(k Tc0) = 1.7639
alpha_c = 0.3800 meV
alpha per atomic percent = 0.3142 meV
critical concentration = 1.2096 percent
gap closing at T=0: alpha/alpha_c, formula = 0.91188
gap closing at T=0: alpha/alpha_c, numerical = 0.91188
gap-closing concentration at T=0 = 1.1030 percent
At gap closing, T=0:
  Delta = 0.3465 meV
  Delta/Delta00 = 0.4559
  relative stiffness = 0.2624
  penetration depth / pure value = 1.952
  Tc = 1.1058 K
Table: Tc in K; alpha, Delta, E_G in meV at T=0;
W = condensation energy / pure value
c(%)  al/alc  alpha   Tc     Delta   E_G     N(0)/N0 stiff   W
0.30  0.2480  0.0942  4.115  0.6818  0.4276  0.0000  0.8445  0.64032
0.60  0.4960  0.1885  3.157  0.5918  0.2307  0.0000  0.6734  0.34398
0.90  0.7441  0.2827  2.061  0.4772  0.0763  0.0000  0.4700  0.11961
1.15  0.9508  0.3613  0.803  0.2744  0.0000  0.6506  0.1656  0.00670
1.20  0.9921  0.3770  0.309  0.1160  0.0000  0.9515  0.0296  0.00019
Case 1.15 percent:
  rho at Tc = 0.8313
  alpha/Delta at T=0 = 1.3168
  penetration depth / pure value = 2.458
Case 0.60 percent at finite temperature:
  gap closes at T = 3.0303 K
  Tc = 3.1574 K
  midpoint temperature = 3.0939 K
  Delta at midpoint = 0.1342 meV
  N(0)/N0 at midpoint = 0.7022
  stiffness / pure T=0 value = 0.0313
```
